Catalytic turnover and acid regeneration in resist deprotection: asymptotic limits

**One acid and a hundred sites**

Take a small cell of resist film holding one acid molecule and 100 protected sites. During the bake 50 of the sites lose their protecting group. Suppose that each removal, called an act below, needs the acid, and that the acid is tied up at the site until it is released.

The first act uses the acid that was there at the start. The second cannot begin until the acid has been released from the first site, and so on. Before the fiftieth act there must have been 49 releases. If the acid has also left the fiftieth site when the bake ends, there have been 50.

The number of regenerations is therefore 50 to leading order, and the first correction lies between 0 and −1. Without any release the cell would have stopped at one deprotected site.

**The count for a film**

Let M0 be the number density of protected sites before the bake, x the fraction of them deprotected by acid, and H0 the number density of acid at the start of the bake. Film shrinkage is neglected. The acid-driven acts per unit volume number M0 x. Dividing by the acid density gives the turnover, the mean number of sites consumed per initial acid:

N = M0 x / H0   (1)

This is an average, and individual acids may do more or less.

Assume that one act uses one acid and removes one group, and that no new acid is made during the bake. Every act then begins with an acid that is either in its original free state or has been released from an earlier act. Each initial acid supplies at most one act of the first kind, and each release at most one of the second. With R the mean number of releases per initial acid,

N ≤ 1 + R, so R ≥ N − 1   (2)

R cannot exceed N either, since each release ends one act. Hence

N − 1 ≤ R ≤ N   (3)

For large N, R equals N with a relative correction no larger than 1/N.

If there is no release, R = 0 and (2) gives N ≤ 1. By (1) this is a ceiling on the conversion:

x ≤ H0 / M0   (4)

**Numbers for the estimate**

The site density follows from the composition of the film. Let ρ be the mass density, m the mean molar mass per repeat unit, taken over protected and unprotected units together, and f the fraction of units that are protected. Then ρ/m is the amount of repeat units per volume, and with Avogadro's constant N_A

M0 = f ρ N_A / m   (5)

Take the round model values ρ = 1.2 g/cm³, m = 180 g/mol and f = 0.5. The density of repeat units is 4.015 nm⁻³, so

M0 = 0.5 × 4.015 nm⁻³ = 2.007 nm⁻³

With x = 0.5 and H0 = 0.02 nm⁻³, the consumed density is 1.004 nm⁻³ and

N = 1.004 / 0.02 = 50.2

At least 49.2 regenerations per acid are needed. The fraction is no difficulty, because these are averages over many acids. Without regeneration the conversion could not pass 0.02/2.007, or 1.0 %. Reaching 50 % by single use would take an acid density of about 1 nm⁻³, fifty times the assumed one.

The inputs are round model values, so "about 50" is the honest result. At fixed conversion N varies as 1/H0: halving the acid density gives N = 100, doubling it gives N = 25. In each case N is far above 1, and the need for repeated regeneration stands.

There is also a spatial side to the count. Each acid has a share of volume 1/H0 = 50 nm³, equal to a cube of edge 3.7 nm, which holds 100 protected sites. Half of these are consumed. If the sites stay in place, release at one fixed spot would not be enough: the acid must also reach fresh sites, on average through a volume of this order.

**A rate model with an explicit bound state**

The count fixes the number of releases to within one per acid, but not how long they take. For that, let M(t) be the density of protected sites, h(t) the density of free acid and c(t) the density of acid bound in an act. A site is counted as consumed when the acid binds to it. In a well-mixed (mean-field) model with binding constant k and release constant r,

dM/dt = −k h M   (6)

dc/dt = k h M − r c   (7)

h + c = H0   (8)

with M = M0 and c = 0 at t = 0. Equation (8) says that no acid is lost.

Let T be the time at which the conversion reaches x. The total time of the acids splits into free time and bound time, and each part can be found separately.

For the free time, divide (6) by M, which gives d(ln M)/dt = −k h, and integrate from 0 to T. Since M(T) = M0 (1 − x),

∫h dt = L / k, with L = ln[1/(1 − x)]   (9)

For the bound time, integrate (7). The integral of k h M is the number of sites consumed, M0 x, so

c(T) = M0 x − r ∫c dt

∫c dt = [M0 x − c(T)] / r   (10)

By (8), the integral of h + c is H0 T. Adding (9) and (10), dividing by H0, and writing β = c(T)/H0 for the fraction of acid still bound at the end,

T = L/(k H0) + (N − β)/r   (11)

No approximation has been made within the model. The number of releases per acid is r ∫c dt / H0, which by (10) is

R = N − β   (12)

Since β lies between 0 and 1, this agrees with (3) and shows what the correction to R ≈ N is: the acids that have begun their last act and not yet finished it. Equation (11) then reads as a time budget. An acid spends L/(k H0) searching, on average, and R/r being held.

**Fast release: leading order and first correction**

Release is fast when a held acid is freed much sooner than a free acid finds a site. The small parameter is

ε = k M0 / r   (13)

To find β, put h = H0 − c into (7):

dc/dt = k M H0 − (r + k M) c   (14)

At fixed M, c relaxes at the rate r + k M towards k M H0/(r + k M). Meanwhile M changes at the relative rate k h, which is at most k H0. If k H0 is much smaller than r + k M, c follows its momentary target after a short start, and

β ≈ k M(T) / [r + k M(T)] ≈ ε (1 − x)   (15)

where the last form keeps the first power of ε.

In (11), the term N/r is of first order in ε relative to the search time, and β/r is of second order. Keeping the first correction,

T ≈ [L/(k H0)] (1 + ε x/L)   (16)

The factor in brackets comes from dividing N/r = M0 x/(H0 r) by L/(k H0), which gives k M0 x/(r L) = ε x/L. The dropped term is known to be negative and no larger than 1/r in size, so (16) overestimates T by at most one mean holding time.

For small conversion L ≈ x, and the relative correction is ε. As x approaches 1, L grows without limit and the relative correction falls to zero: sites have become scarce, and searching takes up nearly all the time.

For a numerical case take k = 0.6 nm³/s and r = 20 s⁻¹, round values for which half conversion falls close to a bake time of 60 s. Then

ε = 0.6 × 2.007 / 20 = 0.060

L/(k H0) = 0.693 / (0.6 × 0.02) s = 57.8 s

N/r = 50.2 / 20 s = 2.5 s

The leading order gives 57.8 s and the corrected form 60.3 s. Numerical integration of (6) to (8) also gives 60.3 s. The correction is 4 % of the leading term, as ε x/L = 0.060 × 0.5/0.693 = 0.043 requires.

The same integration tests the count. The binding events, summed from their rate, come to 50.18 per acid, in agreement with (1), and the releases to 50.16, inside the limits (3). From (15), β ≈ 0.060 × 0.5 = 0.03, so (12) predicts 50.15, which agrees with the integrated value within the rounding of the numbers shown.

A bake of 60 s with 50.2 acts allows 1.2 s per act on average. The acts are not evenly spaced. The mean search time at site density M is 1/(k M), which is 0.8 s at the start and 1.7 s at half conversion, while the mean holding time stays at 1/r = 0.05 s.

**Slow release: the opposite limit**

Now let r be much smaller than k M(T), with N > 1 and x < 1 held fixed. After the first binding nearly every acid is bound at any moment, and β approaches 1. Free acid is then so scarce that M changes slowly, at the relative rate k h, and c follows its momentary target even if H0 is not small compared with M. The first form in (15) therefore applies:

1 − β = r / [r + k M(T)] ≈ r / [k M0 (1 − x)]

Writing N − β = (N − 1) + (1 − β) in (11) gives

T ≈ (N − 1)/r + L/(k H0) + 1/[k M0 (1 − x)]   (17)

The first term is the leading order, and the other two, which do not depend on r, form the first correction. The first N − 1 acts must be completed by release, while the last needs only to begin. This is the least number of regenerations from (2), now visible as a time. In this limit, after a quick first binding of nearly all the acid, sites are consumed at the nearly constant rate r H0, whatever their density, because release sets the pace.

As r goes to zero, (17) diverges: a conversion with N > 1 is never reached. Integration with r = 0 stops at 1.0 % conversion, which tests the ceiling (4). The numerical output covers fast release and zero release; the slow-release form (17) rests on the derivation alone.

**How reliable must regeneration be?**

So far no acid was lost. Suppose now that an acid survives each act with probability p, the same for every act, and is otherwise lost for good. Let N be the expected turnover. If the acts still in progress at the end are allowed to finish, the expected number of losses per initial acid is (1 − p) N. An acid can be lost only once, so

(1 − p) N ≤ 1, or p ≥ 1 − 1/N   (18)

For large N the required survival is 1 to leading order, and the first correction is −1/N. With N = 50.2, p must be at least 0.980: no more than 2 % of the acts may destroy the acid. Loss between acts, for instance to a base or out of the film, uses up part of the same allowance and makes the demand stricter.

The equality in (18) belongs to a bake that continues until all acid is gone. An acid that never runs out of sites performs its jth act with probability p^(j−1), because it must have survived j − 1 earlier ones. Its expected number of acts is the geometric sum

1 + p + p² + … = 1/(1 − p)   (19)

A bake of limited length asks for more. If each surviving acid has time for a fixed number n of acts, the sum stops after n terms and equals (1 − pⁿ)/(1 − p). With q = 1 − p and n q small,

pⁿ = (1 − q)ⁿ ≈ 1 − n q + n(n − 1) q²/2

so that

(1 − pⁿ)/q ≈ n − n(n − 1) q/2   (20)

The relative reduction is (n − 1) q/2. For loss to be a small correction to 50 acts, q must be well below 1/50, not merely equal to it.

A random simulation with 10 000 acids and a finite stock of sites tests (19). For p = 0 it gives one act per acid. For p = 0.9 it gives 9.93 against a predicted 10, and at the threshold p = 0.9801 it gives 49.85 against 50.18. The number of acts of one acid has the standard deviation √p/(1 − p), about 50 at the threshold. The mean over 10 000 acids is then uncertain by about 0.5, and the difference of 0.33 lies within that. The same figure shows how wide the distribution is: when loss ends every acid's career and p is close to 1, the spread in turnover is nearly as large as its mean.

At p = 0.9, a survival that may sound high, the conversion ends at 9.9 %, far short of one half.

**Deprotection without acid**

Equation (1) needs the conversion caused by acid. If sites also fall off thermally with rate constant b, (6) becomes

dM/dt = −(k h + b) M   (21)

and the measured conversion contains both channels. Of the sites consumed at any moment, the fraction b/(k h + b) is acid-free. To leading order in ε all acid is free, h = H0, and the fraction is constant:

s = b / (k H0 + b)   (22)

For the first correction, use h ≈ H0 (1 − δ) with δ = k M/r, from the fast-release form of c. Then

b / (k H0 + b − k H0 δ) ≈ s [1 + (1 − s) δ]   (23)

because k H0/(k H0 + b) = 1 − s. Binding lowers the free acid and so raises the thermal share. The correction is linear in M, and M runs from M0 to M0 (1 − x), where x now stands for the total conversion, so its average over the consumed sites uses the midpoint M0 (1 − x/2).

With b = 0.002 s⁻¹,

s = 0.002 / (0.012 + 0.002) = 0.143

mean δ = 0.060 × 0.75 = 0.045

corrected share = 0.143 × (1 + 0.857 × 0.045) = 0.148

Of the 50.2 sites per acid, the leading order assigns 7.2 to the thermal channel and the corrected form 7.4. The integration gives 7.44, leaving 42.74 acid-driven acts. Equation (1) with the total conversion would overstate the turnover by 7.44/42.74, or 17 % of the true value. Regeneration is still needed more than 41 times per acid.

**What the count does and does not show**

The conclusion depends on the assumption that one act uses one acid and removes one group. If a single protonation set off the removal of several groups, N sites would need fewer regenerations. If acid were produced during the bake, from leftover generator or from the reaction products, H0 in (1) would have to be replaced by all the acid supplied, and part of the apparent turnover would be fresh acid and not reused acid.

Within these conditions, a turnover of 50 shows that acid is returned after nearly every act. It does not show by which chemical step. The rate model puts that step into a single constant r, and the count (3) is the same for every value of r that allows the conversion to be reached.

Calculated quantities

```
INPUTS (round model parameters)
film mass density: 1.2 g/cm^3
mean molar mass per repeat unit: 180 g/mol
protected fraction of units: 0.50
conversion: 0.50
acid density: 0.020 nm^-3
bake time: 60 s
ESTIMATE
repeat-unit density: 4.015 nm^-3
protected-site density: 2.007 nm^-3
protected-site concentration: 3.33 mol/L
acid concentration: 0.0332 mol/L
consumed-site density: 1.004 nm^-3
volume per acid: 50.0 nm^3
cube edge of that volume: 3.68 nm
protected sites per acid: 100.4
turnover N: 50.2 sites per acid
least regenerations: 49.2 per acid
conversion ceiling, no regeneration: 1.00 %
least survival probability per act: 0.9801
largest loss probability per act: 0.0199
mean interval between acts: 1.20 s
turnover at acid density 0.010 nm^-3: 100.4
turnover at acid density 0.040 nm^-3: 25.1
RATE-EQUATION TEST
binding constant: 0.6 nm^3/s
release constant: 20 1/s
time to target conversion: 60.3 s
acts per acid, from flux: 50.18
releases per acid, from flux: 50.16
final conversion, release off: 1.00 %
acid-free rate constant: 0.002 1/s
with it, time to target conversion: 51.3 s
with it, acid-driven acts per acid: 42.74
with it, acid-free events per acid: 7.44
RANDOM SIMULATION (10000 acids)
survival 0.0000: predicted 1.00, simulated 1.00 acts per acid, conversion 1.00 %
survival 0.9000: predicted 10.00, simulated 9.93 acts per acid, conversion 9.90 %
survival 0.9801: predicted 50.18, simulated 49.85 acts per acid, conversion 49.66 %
```
